# How the counter-rotating half of a linear drive moves a resonance: a program that tests the result

```python
"""Bloch-Siegert shift of a linearly driven two-level system (hbar = 1).

Result under test: for H = (w0/2) sigma_z + Omega cos(w t) sigma_x the averaged
transition probability peaks at w = w0 + Omega^2/(4 w0) + Omega^4/(64 w0^3) + ...
w0: level gap; w: drive frequency; Omega: resonant Rabi frequency;
kappa: relative strength of the counter-rotating part (1 linear, 0 circular).
Basis order: lower level, upper level, then any further levels.
The example is a GaAs/AlGaAs double quantum well; energies in eV, lengths in
angstrom inside the program, fields in V/angstrom (1 MV/cm = 0.01 V/angstrom).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, schur
from scipy.optimize import brentq


def two_level(gap, rabi, kappa=1.0):
    """Static, cosine and sine parts of the Hamiltonian."""
    static = np.diag([-gap / 2, gap / 2]).astype(complex)
    cosine = (1 + kappa) * rabi / 2 * np.array([[0, 1], [1, 0]], complex)
    sine = (1 - kappa) * rabi / 2 * np.array([[0, 1j], [-1j, 0]])
    return static, cosine, sine


def propagators(parts, w, steps=256):
    """Fourth-order Magnus propagators from time 0 through one period."""
    static, cosine, sine = parts
    h = 2 * np.pi / w / steps
    start = np.arange(steps) * h

    def hamiltonian(t):
        phase = (w * t)[:, None, None]
        return static + np.cos(phase) * cosine + np.sin(phase) * sine

    first = hamiltonian(start + (0.5 - np.sqrt(3) / 6) * h)
    second = hamiltonian(start + (0.5 + np.sqrt(3) / 6) * h)
    commutator = first @ second - second @ first
    mean = (first + second) / 2 + 1j * h * np.sqrt(3) / 12 * commutator
    energy, vector = np.linalg.eigh(mean)
    short = (vector * np.exp(-1j * energy * h)[:, None, :]) @ \
        vector.conj().swapaxes(1, 2)
    result = [np.eye(len(static), dtype=complex)]
    for piece in short:
        result.append(piece @ result[-1])
    return np.array(result)


def inversion(parts, w, steps=256):
    """Cycle-averaged inversion of the resonant pair of periodic modes."""
    u = propagators(parts, w, steps)
    _, modes = schur(u[-1], output="complex")
    plus = np.argmax(abs(modes[0] + modes[1]))
    minus = np.argmax(abs(modes[0] - modes[1]))
    assert plus != minus
    population = np.mean(abs(u[:-1] @ modes) ** 2, axis=0)
    values = population[1] - population[0]
    return (values[plus] - values[minus]) / 2


def peak(parts, low, high, steps=256):
    return brentq(lambda w: inversion(parts, w, steps), low, high, xtol=1e-13)


def quasi_energy(gap, rabi, w):
    u = propagators(two_level(gap, rabi), w)[-1]
    return np.arccos(-np.trace(u).real / 2) * w / (2 * np.pi)


# Brute-force average over final times and starting phases.
test_rabi, test_w = 0.3, 1.1
test_parts = two_level(1.0, test_rabi)
u_grid = propagators(test_parts, test_w)
sample = u_grid[:-1:8]
ends = sample[:, 1, :]
starts = sample.conj()[:, 0, :].T
weights = np.hanning(1002)[1:-1]
weights /= weights.sum()
power = np.eye(2, dtype=complex)
average_probability = 0.0
for weight in weights:
    power = u_grid[-1] @ power
    average_probability += weight * np.mean(abs(ends @ power @ starts) ** 2)
s_value = inversion(test_parts, test_w)
mode_probability = (1 - s_value ** 2) / 2
assert abs(average_probability - mode_probability) < 2e-5

# Mode inversion against the derivative of the quasi-energy.
dg = 1e-4
slope = (quasi_energy(1 + dg, test_rabi, test_w)
         - quasi_energy(1 - dg, test_rabi, test_w)) / (2 * dg)
assert abs(abs(s_value) - abs(2 * slope)) < 1e-5


# Continued fraction against the quasi-energy from time propagation.
def fraction_quasi_energy(gap, rabi, w):
    detuning, v2 = gap - w, rabi ** 2 / 4

    def ladder(q):
        tail = 0.0
        for m in range(12, 0, -1):
            tail = v2 / (q - detuning / 2 + 2 * m * w - tail)
            tail = v2 / (q + detuning / 2 + 2 * m * w - tail)
        return tail

    return brentq(lambda q: (q - detuning / 2 - ladder(q))
                  * (q + detuning / 2 + ladder(-q)) - v2, 0, 0.49 * w,
                  xtol=1e-13)


q_fraction = fraction_quasi_energy(1.0, test_rabi, test_w)
q_time = quasi_energy(1.0, test_rabi, test_w)
assert abs(q_fraction - q_time) < 1e-7

# Leading shift, next term, and the role of the counter-rotating part.
scan = {}
for rabi in (0.05, 0.1, 0.2):
    scan[rabi] = peak(two_level(1.0, rabi), 0.95, 1.1) - 1
    assert abs(scan[rabi] / (rabi ** 2 / 4) - 1) < rabi ** 2 / 8
next_coefficient = (scan[0.1] - 0.1 ** 2 / 4) / 0.1 ** 4
assert abs(next_coefficient * 64 - 1) < 0.03
circular_shift = peak(two_level(1.0, 0.1, 0.0), 0.95, 1.1) - 1
half_shift = peak(two_level(1.0, 0.1, 0.5), 0.95, 1.1) - 1
assert abs(circular_shift) < 1e-8
assert abs(half_shift / scan[0.1] - 0.25) < 0.005

# Double quantum well: chosen model parameters.
mass, barrier, well_width, middle = 0.067, 0.250, 80.0, 25.0
field_mv_cm = 0.004
field = field_mv_cm * 0.01
kinetic = const.hbar ** 2 / (2 * mass * const.m_e) / const.e * 1e20
dz = 0.5
z = (np.arange(970) - 484.5) * dz
inside = (abs(z) > middle / 2) & (abs(z) < middle / 2 + well_width)
potential = np.where(inside, 0.0, barrier)
off_diagonal = np.full(len(z) - 1, -kinetic / dz ** 2)
levels, states = eigh_tridiagonal(potential + 2 * kinetic / dz ** 2,
                                  off_diagonal)
if states[:, 0] @ (z * states[:, 1]) < 0:
    states[:, 1] *= -1
dipole = states.T @ (z[:, None] * states)
gap = levels[1] - levels[0]
z12 = dipole[0, 1]
rabi = z12 * field
assert abs(dipole[0, 0] - dipole[1, 1]) < 1e-5


def matching(energy, odd):
    k = np.sqrt(energy / kinetic)
    decay = np.sqrt((barrier - energy) / kinetic)
    ratio = np.tanh(decay * middle / 2)
    r = decay / ratio if odd else decay * ratio
    c, s = np.cos(k * well_width), np.sin(k * well_width)
    return -k * s + r * c + decay * (c + r / k * s)


gap_matching = (brentq(matching, 0.005, 0.1, args=(True,))
                - brentq(matching, 0.005, 0.1, args=(False,)))
assert abs(gap / gap_matching - 1) < 0.01

# Resonance of the example in the two-level model.
parts = two_level(gap, rabi)
resonance = peak(parts, 0.95 * gap, 1.1 * gap, 512)
shift = resonance - gap
formula = rabi ** 2 / (4 * gap)
assert abs(shift / formula - 1) < (rabi / gap) ** 2 / 8
half = 1 / np.sqrt(2)
left = brentq(lambda w: inversion(parts, w) - half, 0.55 * gap, resonance)
right = brentq(lambda w: inversion(parts, w) + half, resonance, 1.6 * gap)
power_width = right - left
assert abs(power_width / (2 * rabi) - 1) < 0.04


# Light shifts due to levels outside the driven pair.
def outer_terms(count):
    other = levels[2:count]
    shifts = []
    for n in (0, 1):
        distance = levels[n] - other
        strength = (field * dipole[n, 2:count]) ** 2 / 4
        shifts.append(np.sum(strength * (1 / (distance - gap)
                                         + 1 / (distance + gap))))
    return shifts[1] - shifts[0], abs(shifts[0]) + abs(shifts[1])


outer_four, gross_four = outer_terms(4)
outer_all, gross_all = outer_terms(len(levels))
four_parts = (np.diag(levels[:4] - levels[:2].mean()).astype(complex),
              field * dipole[:4, :4].astype(complex),
              np.zeros((4, 4), complex))
four_resonance = peak(four_parts, 0.95 * gap, 1.1 * gap, 512)
four_difference = four_resonance - resonance
assert abs(four_difference - outer_four) < 0.05 * gross_four

# Mean-field depolarization: interaction integral and small oscillation.
density_cm2, permittivity = 1e9, 12.9
transition = states[:, 0] * states[:, 1] / dz
overlap_length = np.sum(np.cumsum(transition * dz) ** 2) * dz
kernel_length = -0.5 * transition @ abs(z[:, None] - z) @ transition * dz ** 2
assert abs(overlap_length / kernel_length - 1) < 1e-3
coulomb = const.e / const.epsilon_0 * 1e10 / permittivity
per_density = coulomb * overlap_length * 1e-16
mean_field = density_cm2 * per_density
depolarized = np.sqrt(gap ** 2 + 2 * gap * mean_field)
depolarization = depolarized - gap
equal_density = ((gap + shift) ** 2 - gap ** 2) / (2 * gap * per_density)
g = mean_field / gap


def mean_field_bloch(t, b):
    return [-b[1], b[0] - 2 * g * b[0] * b[2], 2 * g * b[0] * b[1]]


tilt = 1e-3
cycles = 10
duration = cycles * 2 * np.pi * gap / depolarized
initial = [tilt, 0.0, -np.sqrt(1 - tilt ** 2)]
motion = solve_ivp(mean_field_bloch, (0, duration), initial,
                   rtol=1e-10, atol=1e-13)
assert np.max(abs(motion.y[:, -1] - initial)) < 1e-3 * tilt

# Static field that would move the gap by the same amount.
static_field = field / np.sqrt(8)
tilted = eigh_tridiagonal(potential + static_field * z
                          + 2 * kinetic / dz ** 2, off_diagonal,
                          eigvals_only=True, select="i", select_range=(0, 1))
static_shift = tilted[1] - tilted[0] - gap
assert abs(static_shift / formula - 1) < 0.05

# Thermal, tunnelling, breakdown and linewidth scales.
temperature = 4.0
thermal = const.k * temperature / const.e
upper_fraction = 1 / (1 + np.exp(gap / thermal))
fermi = 2 * np.pi * kinetic * density_cm2 * 1e-16
band_gap = 1.5
smearing = 2 * thermal * gap / band_gap
tunnel_exponent = 4 / 3 * np.sqrt((barrier - levels[1]) ** 3 / kinetic) / field
breakdown = 0.4
linewidth = 1e-3
shift_ghz = shift * const.e / const.h / 1e9

print("TESTS IN UNITS OF THE GAP")
print(f"Test Rabi frequency, drive frequency: {test_rabi}, {test_w}")
print(f"Long-time average probability: {average_probability:.6f}")
print(f"Probability from mode inversion: {mode_probability:.6f}")
print(f"Quasi-energy, propagation: {q_time:.8f}")
print(f"Quasi-energy, continued fraction: {q_fraction:.8f}")
for value, found in scan.items():
    print(f"Omega {value}: shift {found:.7f}, leading {value**2/4:.7f}")
print(f"Next coefficient found: {next_coefficient:.5f}; 1/64 = {1/64:.5f}")
print(f"Circular drive, Omega 0.1: |shift| below 1e-8: "
      f"{abs(circular_shift) < 1e-8}")
print(f"Half counter-rotation: shift ratio {half_shift/scan[0.1]:.4f}")
print("DOUBLE WELL: CHOSEN INPUTS")
print(f"Effective mass: {mass} electron masses")
print(f"Barrier height: {barrier*1e3:.0f} meV")
print(f"Well width, middle barrier: {well_width:.0f}, {middle:.0f} angstrom")
print(f"Internal peak field: {field_mv_cm} MV/cm")
print("DOUBLE WELL: RESULTS")
print("Lowest four levels: "
      + ", ".join(f"{e*1e3:.3f}" for e in levels[:4]) + " meV")
print(f"Gap, grid: {gap*1e3:.4f} meV")
print(f"Gap, wave matching: {gap_matching*1e3:.4f} meV")
print(f"Dipole length z12: {z12:.3f} angstrom")
print(f"Rabi energy: {rabi*1e3:.4f} meV")
print(f"Rabi energy / gap: {rabi/gap:.4f}")
print(f"Leading shift formula: {formula*1e3:.5f} meV")
print(f"Next term: {rabi**4/(64*gap**3)*1e3:.6f} meV")
print(f"Shift from propagation: {shift*1e3:.5f} meV")
print(f"The same shift as a frequency: {shift_ghz:.2f} GHz")
print(f"Two-level resonance: {resonance*1e3:.5f} meV")
print(f"Power-broadened full width: {power_width*1e3:.4f} meV")
print(f"Shift / power-broadened width: {shift/power_width:.4f}")
print("NEGLECTED EFFECTS")
print(f"Levels 3-4, perturbation: {outer_four*1e3:.6f} meV")
print(f"Levels 3-4, propagation: {four_difference*1e3:.6f} meV")
print(f"All higher levels, net: {outer_all*1e3:.6f} meV")
print(f"All higher levels, sum of sizes: {gross_all*1e3:.6f} meV")
print(f"Chosen electron density: {density_cm2:.1e} cm^-2")
print(f"Chosen relative permittivity: {permittivity}")
print(f"Depolarization length: {overlap_length:.3f} angstrom")
print(f"Depolarization shift: {depolarization*1e3:.5f} meV")
print(f"Density giving an equal shift: {equal_density:.3e} cm^-2")
print(f"Imitating static field: {static_field*100:.6f} MV/cm")
print(f"Gap change in that field: {static_shift*1e3:.5f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {thermal*1e3:.4f} meV")
print(f"Thermal upper-level fraction: {upper_fraction:.2e}")
print(f"Fermi energy scale: {fermi*1e3:.4f} meV")
print(f"Rough band gap input: {band_gap*1e3:.0f} meV")
print(f"Nonparabolic smearing scale: {smearing*1e3:.5f} meV")
print(f"Tunnelling exponent, constant peak field: {tunnel_exponent:.1f}")
print(f"Rough breakdown field input: {breakdown} MV/cm")
print(f"Breakdown field / peak field: {breakdown/field_mv_cm:.0f}")
print(f"Rough linewidth input: {linewidth*1e3:.0f} meV")
print(f"Shift / rough linewidth: {shift/linewidth:.4f}")
print("no test failed")
```

Output:

```
TESTS IN UNITS OF THE GAP
Test Rabi frequency, drive frequency: 0.3, 1.1
Long-time average probability: 0.468512
Probability from mode inversion: 0.468512
Quasi-energy, propagation: 0.15433019
Quasi-energy, continued fraction: 0.15433019
Omega 0.05: shift 0.0006251, leading 0.0006250
Omega 0.1: shift 0.0025015, leading 0.0025000
Omega 0.2: shift 0.0100239, leading 0.0100000
Next coefficient found: 0.01545; 1/64 = 0.01562
Circular drive, Omega 0.1: |shift| below 1e-8: True
Half counter-rotation: shift ratio 0.2504
DOUBLE WELL: CHOSEN INPUTS
Effective mass: 0.067 electron masses
Barrier height: 250 meV
Well width, middle barrier: 80, 25 angstrom
Internal peak field: 0.004 MV/cm
DOUBLE WELL: RESULTS
Lowest four levels: 40.260, 50.016, 154.171, 189.950 meV
Gap, grid: 9.7560 meV
Gap, wave matching: 9.7558 meV
Dipole length z12: 52.062 angstrom
Rabi energy: 2.0825 meV
Rabi energy / gap: 0.2135
Leading shift formula: 0.11113 meV
Next term: 0.000316 meV
Shift from propagation: 0.11143 meV
The same shift as a frequency: 26.94 GHz
Two-level resonance: 9.86738 meV
Power-broadened full width: 4.1762 meV
Shift / power-broadened width: 0.0267
NEGLECTED EFFECTS
Levels 3-4, perturbation: -0.005086 meV
Levels 3-4, propagation: -0.005058 meV
All higher levels, net: -0.005086 meV
All higher levels, sum of sizes: 0.007221 meV
Chosen electron density: 1.0e+09 cm^-2
Chosen relative permittivity: 12.9
Depolarization length: 19.867 angstrom
Depolarization shift: 0.02783 meV
Density giving an equal shift: 4.021e+09 cm^-2
Imitating static field: 0.001414 MV/cm
Gap change in that field: 0.10926 meV
Temperature: 4 K; kT: 0.3447 meV
Thermal upper-level fraction: 5.11e-13
Fermi energy scale: 0.0357 meV
Rough band gap input: 1500 meV
Nonparabolic smearing scale: 0.00448 meV
Tunnelling exponent, constant peak field: 395.3
Rough breakdown field input: 0.4 MV/cm
Breakdown field / peak field: 100
Rough linewidth input: 1 meV
Shift / rough linewidth: 0.1114
no test failed
```
